# The Oxygen-Pressure Window of Bulk Cu2O from Tabulated Gibbs Energies

**What dimensions and the standard state fix**

Let a reaction among pure solids consume one mole of O2, and let \(\Delta G^\circ(T)\) be its standard Gibbs energy, products minus reactants, with the gas at a reference pressure \(p_0\). The equilibrium oxygen pressure \(p\) can depend on \(\Delta G^\circ\), \(RT\) and \(p_0\), where \(R\) is the gas constant. Dimensions then require

\[
\frac{p}{p_0}=F(y),\qquad y=\frac{\Delta G^\circ}{RT}.
\]

The reference pressure is a convention, and this fixes \(F\). For an ideal gas \(d\mu=V\,dp=RT\,dp/p\) per mole at fixed temperature, so replacing \(p_0\) by \(\lambda p_0\) raises the standard Gibbs energy of O2 by \(RT\ln\lambda\). Oxygen is a reactant with coefficient one, so \(y\) falls by \(\ln\lambda\). The physical pressure must not change:

\[
\lambda p_0F(y-\ln\lambda)=p_0F(y).
\]

Choosing \(\lambda=e^y\) gives \(F(y)=e^yF(0)\). If \(\Delta G^\circ=0\), the reaction is at equilibrium with the gas at \(p_0\), so \(F(0)=1\). Hence

\[
RT\ln\frac{p}{p_0}=\Delta G^\circ(T). \tag{1}
\]

A strongly favourable oxidation, with large negative \(\Delta G^\circ\), has a low equilibrium pressure. Here \(p\) is the partial pressure of molecular O2 in equilibrium with the solid, not the total chamber pressure. The solids are pure, stoichiometric and in bulk form, and the effect of pressure on them is neglected. Energies are in kJ/mol, pressures in Torr, and \(p_0\) is 1 bar.

**The naive upper edge, and why it is wrong**

A first scheme treats each oxide as a product of the metal. It takes the lower edge of the Cu2O window from \(4\mathrm{Cu}+\mathrm{O_2}=2\mathrm{Cu_2O}\) and the upper edge from \(2\mathrm{Cu}+\mathrm{O_2}=2\mathrm{CuO}\). The second choice is the fault: at the upper edge of a Cu2O window there is no copper metal to oxidize. The solids that meet there must be found by comparing all three.

Let \(G_1,G_2,G_3\) be the standard Gibbs energies per mole of Cu, Cu2O and CuO. Copper is conserved, while oxygen is exchanged with a reservoir at chemical potential \(\mu\) per mole of O atoms. Taking \(n_O\) moles of O from the reservoir lowers its Gibbs energy by \(n_O\mu\). The stable solid therefore minimizes \((G-n_O\mu)/n_{\mathrm{Cu}}\), which for the three solids is

\[
\omega_1=G_1,\qquad
\omega_2=\tfrac12(G_2-\mu),\qquad
\omega_3=G_3-\mu .
\]

These are straight lines in \(\mu\) with slopes \(0,-\tfrac12,-1\). Equating them in pairs gives

\[
\mu_{12}=G_2-2G_1,\qquad
\mu_{23}=2G_3-G_2,\qquad
\mu_{13}=G_3-G_1 .
\]

The separation of the first two crossings is

\[
\mu_{23}-\mu_{12}=2(G_1+G_3-G_2)\equiv2D,
\]

and the third is their mean, \(\mu_{13}=(\mu_{12}+\mu_{23})/2\). At \(\mu_{13}\), where Cu and CuO are equally stable,

\[
\omega_2-\omega_1=\tfrac12(G_2-G_3+G_1)-G_1=-\tfrac12D .
\]

If \(D>0\), Cu2O lies below both competitors at that point and is stable between \(\mu_{12}\) and \(\mu_{23}\). The Cu/CuO crossing is then metastable and lies inside the window. The quantity \(D\) is the Gibbs energy of the disproportionation \(\mathrm{Cu_2O}\to\mathrm{Cu}+\mathrm{CuO}\), so the window exists when that reaction is unfavourable.

Equilibrium with the gas means \(2\mu=G_{\mathrm{O_2}}+RT\ln(p/p_0)\). Inserting the two crossings gives the edges:

\[
RT\ln\frac{p_{\rm low}}{p_0}=2G_2-4G_1-G_{\mathrm{O_2}}, \tag{2}
\]

\[
RT\ln\frac{p_{\rm high}}{p_0}=4G_3-2G_2-G_{\mathrm{O_2}}. \tag{3}
\]

The right sides are the standard Gibbs energies of \(4\mathrm{Cu}+\mathrm{O_2}=2\mathrm{Cu_2O}\) and \(2\mathrm{Cu_2O}+\mathrm{O_2}=4\mathrm{CuO}\). Subtracting (2) from (3),

\[
\ln\frac{p_{\rm high}}{p_{\rm low}}=\frac{4D}{RT}. \tag{4}
\]

If \(D<0\), the pressures from (2) and (3) come out in reversed order and no longer bound a stable phase. One Cu/CuO boundary remains, at their geometric mean.

The analysis holds for three competing solids. Cu4O3 is omitted. It would enter the diagram if its Gibbs energy fell below \(G_2+2G_3\), that of the same atoms as Cu2O and CuO.

**Why the amount of oxide does not matter**

Seal four moles of CuO in a rigid vessel of volume \(V\) and let \(x\) moles of O2 be released, leaving \(4-4x\) moles of CuO and \(2x\) of Cu2O. The Helmholtz energy of the ideal gas is its Gibbs energy minus \(pV=xRT\). Apart from a constant, with the small \(pV\) terms of the solids dropped,

\[
F_V(x)=-x\Delta G^\circ_{\rm high}
+xRT\left[\ln\frac{xRT}{Vp_0}-1\right].
\]

The derivative of the gas term is \(RT\ln(xRT/Vp_0)\), because the \(+RT\) from differentiating the logarithm cancels the \(-RT\). Setting \(dF_V/dx=0\) with \(p=xRT/V\) returns (3). Doubling the volume doubles \(x\) and leaves \(p\) unchanged as long as some CuO survives; once it is used up, the pressure falls as the volume grows, until it reaches the lower edge, where it is pinned again as long as Cu2O and Cu coexist.

Direct minimization of this energy at 1200 K, in vessels of 0.5 and 1 m³, reproduced the upper edge within \(10^{-4}\) decades. The same calculation for two moles of Cu2O, in \(10^4\) and \(2\times10^4\) m³, reproduced the lower edge equally well. The large volumes reflect its very low pressure.

**The table and its reference**

A second way to fail is to mix energy columns. Equations (2) and (3) need all four Gibbs energies on one reference. If the table lists Gibbs energies of formation instead, then

\[
\Delta_fG_2=G_2-2G_1-\tfrac12G_{\mathrm{O_2}},\qquad
\Delta_fG_3=G_3-G_1-\tfrac12G_{\mathrm{O_2}},
\]

and substitution gives \(\Delta G^\circ_{\rm low}=2\Delta_fG_2\) and \(\Delta G^\circ_{\rm high}=4\Delta_fG_3-2\Delta_fG_2\). The elements are already subtracted and must not be subtracted again.

The table used here runs from 500 to 1300 K in steps of 100 K. It is generated from recalled, rounded calorimetric inputs, which are rough and no substitute for an assessed database. The enthalpies at 298 K are −170 kJ/mol for Cu2O and −156 kJ/mol for CuO, with the elements at zero. Entropies and linear heat capacities are listed in the numerical output. The O2 column differs by at most 0.19 kJ/mol, at the table temperatures, from a rigid-rotor, harmonic-oscillator calculation for the free molecule. The two rows needed first are, in kJ/mol:

| T (K) | Cu | Cu2O | CuO | O2 |
|---|---|---|---|---|
| 800 | −33.77 | −264.11 | −203.93 | −172.97 |
| 900 | −39.81 | −280.81 | −213.30 | −196.79 |

**Interpolate the energy, not the pressure**

Suppose the window is wanted at 850 K, halfway between these rows. Interpolating the pressure itself looks natural but fails. The upper edge has \(\log_{10}(p/\mathrm{Torr})=-4.60\) at 800 K and −2.63 at 900 K. The arithmetic mean of the two pressures is dominated by the hotter one and is 4.27 times too large. Averaging the logarithms gives −3.61, much nearer to the value −3.56 found below, but it still ignores the factor \(1/T\) in (1).

The reaction energy is a good quantity to interpolate because it is nearly straight in \(T\). A straight line \(A+BT\) divided by \(T\) is \(A/T+B\), so this is the same as interpolating the logarithm of the pressure linearly in \(1/T\). From \(dG/dT=-S\) and \(dS/dT=C_p/T\),

\[
\frac{d^2\Delta G^\circ}{dT^2}=-\frac{\Delta C_p}{T}. \tag{5}
\]

Let \(E(T)\) be the error of the chord between nodes \(a\) and \(b=a+h\). For a fixed \(T\) between them, the function

\[
\phi(t)=E(t)-E(T)\frac{(t-a)(t-b)}{(T-a)(T-b)}
\]

vanishes at \(t=a,T,b\). By Rolle's theorem \(\phi'\) has two zeros and \(\phi''\) has one, at some \(\xi\) in the interval. There \(E''(\xi)=2E(T)/[(T-a)(T-b)]\). The chord's second derivative is zero, so \(|E''|=|\Delta C_p/T|\). Since \((T-a)(b-T)\le h^2/4\),

\[
|E|\le\frac{h^2}{8}\max\left|\frac{\Delta C_p}{T}\right|. \tag{6}
\]

Rounding adds to this. Entries given to 0.01 kJ/mol are uncertain by 0.005, and the magnitudes of the coefficients in (2), as in (3), add up to 7, giving 0.035 kJ/mol. The total bounds are 0.054 kJ/mol for the lower edge and 0.086 for the upper.

Without rounding, the largest error of the upper edge over the whole range is 0.016, 0.0046 and 0.0012 decades for spacings of 200, 100 and 50 K. The two halvings gain factors of about 3.5 and 3.7, short of the factor 4 suggested by (6). The curvature of this reaction energy and the factor \(1/(RT\ln10)\) that converts its error to decades are both greatest at the cold end, and the midpoint of the first interval moves towards that end as the spacing shrinks.

**The window at 850 K**

The midpoint energies are −36.79 for Cu, −272.46 for Cu2O, −208.62 for CuO and −184.88 for O2. The reaction energies are

\[
\Delta G^\circ_{\rm low}=2(-272.46)-4(-36.79)+184.88=-212.88,
\]

\[
\Delta G^\circ_{\rm high}=4(-208.615)-2(-272.46)+184.88=-104.66,
\]

in kJ/mol. At 850 K, \(RT\ln10=16.27\) kJ/mol, and 1 bar is 750 Torr, whose decimal logarithm is 2.875. Therefore

\[
\log_{10}\frac{p_{\rm low}}{\rm Torr}=-\frac{212.88}{16.27}+2.875=-10.21,
\]

\[
\log_{10}\frac{p_{\rm high}}{\rm Torr}=-\frac{104.66}{16.27}+2.875=-3.56 .
\]

Cu2O is stable from about \(6\times10^{-11}\) to \(3\times10^{-4}\) Torr, or \(8\times10^{-9}\) to \(4\times10^{-2}\) Pa. The disproportionation energy is \(D=27.1\) kJ/mol, and (4) gives a width of \(4(27.06)/16.27=6.65\) decades, as it should.

The naive upper edge, from Cu and CuO, would lie at the mean logarithm, −6.88. It would discard the upper half of the window, a factor of about 2000 in pressure.

The opposite case shows the condition on \(D\) at work. Raise the energy of Cu2O artificially by 40 kJ/mol at 850 K, so that \(D=-12.9\) kJ/mol. The formal lower edge rises by \(80/16.27=4.92\) decades to −5.29, and the formal upper edge falls by the same amount to −8.47. A search for the solid of lowest \(\omega\) then finds no Cu2O region, and one Cu/CuO boundary at −6.88.

**How the edges move with temperature**

Since \(\Delta G^\circ/T=\Delta H^\circ/T-\Delta S^\circ\), differentiation gives \(-\Delta H^\circ/T^2+\Delta C_p/T-\Delta C_p/T\). The heat-capacity terms cancel, so

\[
\frac{d\ln(p/p_0)}{dT}=-\frac{\Delta H^\circ}{RT^2}. \tag{7}
\]

Both oxidations are exothermic throughout the table, so both edges rise on heating. From 500 to 1300 K the lower edge climbs from \(10^{-24.8}\) to \(10^{-3.1}\) Torr and the upper from \(10^{-15.5}\) to \(10^{2.1}\) Torr. The lowest of these values only label an oxygen chemical potential: \(10^{-24.8}\) Torr at 500 K is less than one molecule in a hundred cubic metres. In a real chamber such potentials are set by gas pairs such as H2O/H2, and at 850 K the lower edge corresponds to a ratio of water to hydrogen between \(10^5\) and \(10^6\). The window narrows from 9.3 to 5.2 decades. This is not because Cu2O becomes less stable against disproportionation: \(D\) grows from 22.3 to 32.5 kJ/mol. The factor \(1/T\) in (4) outweighs that growth.

**Solving for temperature at a given pressure**

In a deposition or annealing step the pressure may be set first. Scanning temperature and reading off the nearest row would limit the answer to the table spacing. Instead define, at fixed \(p\),

\[
f(T)=\Delta G^\circ(T)-RT\ln\frac p{p_0}.
\]

The second term is linear in \(T\), so interpolating \(\Delta G^\circ\) linearly makes \(f\) linear in each interval. If \(f\) changes sign between \(T_i\) and \(T_{i+1}\), then

\[
T=T_i-f_i\frac{T_{i+1}-T_i}{f_{i+1}-f_i}. \tag{8}
\]

There is at most one such root. The derivative is \(f'=-\Delta S^\circ-R\ln(p/p_0)\), and at a root \(R\ln(p/p_0)=\Delta G^\circ/T\). Hence \(f'=-(\Delta S^\circ+\Delta G^\circ/T)=-\Delta H^\circ/T>0\). A continuous function cannot cross zero upwards twice without a downward crossing between. If no sign change appears, the edge lies outside the table, and extrapolation would need new data.

Take \(p=10^{-4}\) Torr, for which \(R\ln(p/p_0)=-0.13162\) kJ/mol/K. For the CuO edge, \(\Delta G^\circ_{\rm high}\) is −114.53 at 800 K and −94.79 at 900 K, so \(f=-9.23\) and \(23.67\) kJ/mol, and

\[
T=800+100\,\frac{9.23}{23.67+9.23}=828\ \mathrm K .
\]

For the Cu edge, \(\Delta G^\circ_{\rm low}\) is −162.68 at 1200 K and −148.67 at 1300 K. This gives \(f=-4.73\) and \(22.44\), and \(T=1217\) K. At this fixed pressure the model has CuO below 828 K (555 °C), Cu2O up to 1217 K (944 °C), and copper metal above. Evaporation is not in the model: near 1217 K the vapour pressure of copper is roughly \(10^{-5}\) Torr, enough to remove about a monolayer per second from a film in open vacuum.

**The scheme**

1. Put all Gibbs energies on one reference and form the columns \(\Delta G^\circ_{\rm low}\), \(\Delta G^\circ_{\rm high}\) and \(D\).
2. Where \(D\le0\), report no Cu2O window.
3. For a given temperature, interpolate both reaction energies linearly, then apply (1) and convert to Torr.
4. For a given pressure, find the sign change of \(f\) for each reaction and apply (8).
5. Stop at the ends of the table and at any melting or other phase change it does not include.

**How far the numbers can be trusted**

The input energies matter far more than the interpolation. Allow an assumed 2 kJ/mol in each oxide enthalpy and 0.5 J/mol/K in each solid entropy, with every combination of signs. At 850 K the lower edge then ranges over \(10^{-10.6}\) to \(10^{-9.8}\) Torr and the upper over \(10^{-4.4}\) to \(10^{-2.7}\) Torr. The upper edge is the more sensitive because its enthalpy errors enter with coefficients 4 and 2. At \(10^{-4}\) Torr the edge temperatures become 785–872 K and 1190–1246 K.

Using the 298 K enthalpies and entropies alone is another tempting shortcut. With \(T_0=298\) K, the omitted term is

\[
\int_{T_0}^{T}\Delta C_p\,dt-T\int_{T_0}^{T}\frac{\Delta C_p}{t}\,dt
=-\int_{T_0}^{T}\left(\frac Tt-1\right)\Delta C_p\,dt .
\]

For these inputs \(\Delta C_p\) is positive for both reactions over this range, so the omission raises both edges. At 850 K the shift is 0.07 decades for the lower edge and 0.42 for the upper, whose \(\Delta C_p\) is larger. A substrate 20 K hotter than its reading has edges 0.48 and 0.38 decades higher.

Fine Cu2O grains among coarse Cu or CuO shrink the window. Adding volume \(dV\) to a sphere of radius \(r\) adds area \(2\,dV/r\), so the molar Gibbs energy rises by \(2\gamma V_m/r\). With rough values \(\gamma=1\) J/m², \(V_m=24\) cm³/mol and \(r=10\) nm, this is 4.8 kJ/mol. If Cu2O alone carries the excess, each edge moves inwards by \(2(4.8)/16.27=0.59\) decades at 850 K. Surface energy in the competing solid opposes these shifts. For grains of similar size it can cancel much or all of them, or reverse them if the competing solid has the larger surface energy: four moles of CuO, for example, fill about the same volume as two of Cu2O.

Copper vacancies widen the window. At equilibrium a dilute fraction \(c\) of neutral vacancies per formula unit lowers the Gibbs energy by about \(RTc\). For an assumed \(c=3\times10^{-3}\) the shift is \(2c/\ln10\approx0.003\) decades. If each vacancy is ionized and releases a free hole, the shift is about twice as large, provided the holes are dilute enough to behave as a classical gas. It is still negligible here. With O2 alone in the chamber, pressure corrections to gas and solids are estimated at no more than about \(2\times10^{-4}\) decades over the table. The largest is at the lower edge at 500 K, where the solids are almost at zero pressure instead of the 1 bar of their standard state.

In film growth, equilibrium with molecular O2 cannot be taken for granted. Atomic oxygen from a plasma can raise \(\mu\). A rise of 0.1 eV per atom, or 9.65 kJ/mol, acts like an O2 pressure higher by \(2(9.65)/16.27=1.2\) decades at 850 K, enough to carry a film at \(10^{-4}\) Torr into the CuO field. Slow reaction, conversely, can preserve Cu2O outside its window, and the Gibbs energies say nothing about how long it lasts.

For a process that does approach equilibrium with O2 at \(10^{-4}\) Torr, 1000 K is a safer choice than 850 K. The edges there are \(10^{-7.1}\) and \(10^{-1.1}\) Torr, about three decades away on either side. That exceeds the combined shifts from the input allowance, the 20 K error and the 10 nm grains. At 850 K the upper edge is only 0.44 decades away, and the input allowance alone can remove that margin.

## Computed values

```
Rough inputs: H(298) kJ/mol, S(298) J/mol/K, Cp = a + b T in J/mol/K
  Cu    H     0.0  S   33.0  a  23.0  b 0.006 per K
  Cu2O  H  -170.0  S   93.0  a  58.0  b 0.024 per K
  CuO   H  -156.0  S   43.0  a  40.0  b 0.016 per K
  O2    H     0.0  S  205.0  a  29.0  b 0.005 per K
O2 Gibbs energy, largest gap to statistical value: 0.186 kJ/mol
Table of G in kJ/mol: T(K), Cu, Cu2O, CuO, O2
    500    -17.93   -220.27   -180.09   -104.24
    600    -22.78   -233.72   -187.24   -126.64
    700    -28.08   -248.38   -195.22   -149.58
    800    -33.77   -264.11   -203.93   -172.97
    900    -39.81   -280.81   -213.30   -196.79
   1000    -46.17   -298.39   -223.27   -220.97
   1100    -52.81   -316.80   -233.81   -245.50
   1200    -59.73   -335.97   -244.87   -270.34
   1300    -66.90   -355.87   -256.43   -295.47
Window: T(K), dG_low, dG_high (kJ/mol), log10 p_low, log10 p_high (p in Torr)
    500   -264.58   -175.58   -24.76   -15.47
    600   -249.68   -154.88   -18.86   -10.61
    700   -234.86   -134.54   -14.65    -7.16
    800   -220.17   -114.53   -11.50    -4.60
    900   -205.59    -94.79    -9.06    -2.63
   1000   -191.13    -75.33    -7.11    -1.06
   1100   -176.86    -56.14    -5.52     0.21
   1200   -162.68    -37.20    -4.21     1.26
   1300   -148.67    -18.51    -3.10     2.13
850 K low edge: dG -212.88 kJ/mol, log10 -10.207, p 6.21e-11 Torr = 8.28e-09 Pa
850 K high edge: dG -104.66 kJ/mol, log10 -3.556, p 2.78e-04 Torr = 3.70e-02 Pa
850 K: D 27.06 kJ/mol, window width 6.65 decades
At 1e-04 Torr: CuO edge 828 K, Cu edge 1217 K
  the same in Celsius: 555 and 944
Spacing error, low edge, 200/100/50 K: 0.00463 / 0.00117 / 0.00029 decades
  bound for the rounded 100 K table: 0.054 kJ/mol
Spacing error, high edge, 200/100/50 K: 0.01588 / 0.00455 / 0.00123 decades
  bound for the rounded 100 K table: 0.086 kJ/mol
Interpolating p itself at 850 K, high edge: too large by 4.27 times
Input allowance: 2 kJ/mol per oxide, 0.5 J/mol/K per solid
  low edge: log10 p(Torr) -10.61 to -9.80 at 850 K; T 1190 to 1246 K at 1e-04 Torr
  high edge: log10 p(Torr) -4.45 to -2.66 at 850 K; T 785 to 872 K at 1e-04 Torr
low edge shifts (decades): no heat capacities +0.074, 20 K hotter +0.476, small grains +0.590
high edge shifts (decades): no heat capacities +0.415, 20 K hotter +0.385, small grains -0.590
  grains: 1 J/m2, radius 10 nm, 24 cm3/mol, excess 4.80 kJ/mol
Vacancies, 3e-03 per Cu2O: about 0.0026 decades
Gas (20 cm3/mol) and solid pressure terms, 1300 K: below 4.9e-05 decades
```
